# Spurious Spin-Symmetry Breaking in the Unrestricted Hartree-Fock Hubbard Dimer: verification in Python

```python
"""Half-filled Hubbard dimer: unrestricted Hartree-Fock (UHF) against exact.

H = -t sum_s (c1s^+ c2s + h.c.) + U sum_i n_i,up n_i,down, two electrons.
Results under test:
  E_UHF = -2t + U/2 (U <= 2t),  -2t^2/U (U > 2t)
  moment m = |<n1up - n1down>|, m^2 = 1 - 4t^2/U^2 above U = 2t, else 0
  E_exact = (U - sqrt(U^2 + 16 t^2))/2, a singlet with m = 0
The numerical side uses fermion operators in the full Fock space.
t: hopping, U: on-site repulsion, V: intersite repulsion.
"""
from itertools import combinations
import numpy as np
from scipy.optimize import minimize, minimize_scalar, brentq
from scipy.constants import k as k_B, e as q_e


# ---------- derived formulas ----------
def uhf_formula(t, U):
    return -2*t + U/2 if U <= 2*t else -2*t*t/U


def moment_formula(t, U):
    return 0.0 if U <= 2*t else np.sqrt(1 - 4*t*t/U**2)


def exact_formula(t, U):
    return (U - np.sqrt(U*U + 16*t*t))/2


def projected_formula(t, U):
    return -4*t*t*U/(U*U + 4*t*t)


# ---------- Fock space, modes: 1up, 2up, 1down, 2down ----------
def annihilators(n_modes):
    lower = np.array([[0., 1.], [0., 0.]])
    parity = np.diag([1., -1.])
    result = []
    for mode in range(n_modes):
        op = np.eye(1)
        for j in range(n_modes):
            factor = parity if j < mode else lower if j == mode else np.eye(2)
            op = np.kron(op, factor)
        result.append(op)
    return result


c = annihilators(4)
n = [op.T @ op for op in c]
N_total = sum(n)
site1, site2 = n[0] + n[2], n[1] + n[3]
S_plus = c[0].T @ c[2] + c[1].T @ c[3]
S_z = (n[0] + n[1] - n[2] - n[3])/2
S_squared = S_plus.T @ S_plus + S_z @ S_z + S_z
moment_op = n[0] - n[2]
vacuum = np.eye(16)[0]
pair = np.array([[c[i].T @ c[2 + j].T @ vacuum for j in range(2)]
                 for i in range(2)])


def hamiltonian(t, U, V=0.0, bias=0.0):
    hop = c[0].T @ c[1] + c[2].T @ c[3]
    return (-t*(hop + hop.T) + U*(n[0] @ n[2] + n[1] @ n[3])
            + V*site1 @ site2 + bias/2*(site1 - site2))


def sector(H, electrons):
    idx = np.where(np.isclose(np.diag(N_total), electrons))[0]
    energies, vectors = np.linalg.eigh(H[np.ix_(idx, idx)])
    ground = np.zeros(16)
    ground[idx] = vectors[:, 0]
    return energies, ground


def mean(op, state):
    return np.vdot(state, op @ state).real


def determinant(params):
    a, phi, b, chi = params
    up = np.array([np.cos(a), np.exp(1j*phi)*np.sin(a)])
    down = np.array([np.cos(b), np.exp(1j*chi)*np.sin(b)])
    return np.outer(up, down).ravel() @ pair.reshape(4, 16)


def uhf_search(H, starts=6):
    rng = np.random.default_rng(7)
    runs = [minimize(lambda x: mean(H, determinant(x)),
                     rng.uniform(-1.5, 1.5, 4), method="BFGS",
                     options={"gtol": 1e-7}) for _ in range(starts)]
    best = min(runs, key=lambda r: r.fun)
    return best.fun, determinant(best.x)


def singlet_projection(H, state):
    projected = state - S_squared @ state/2
    return mean(H, projected)/np.vdot(projected, projected).real


# ---------- energies, moments, spin contamination ----------
table = []
for u in (0.5, 1.0, 2.0, 3.0, 4.0, 8.0):
    H = hamiltonian(1.0, u)
    levels, ground = sector(H, 2)
    e_uhf, det = uhf_search(H)
    m = abs(mean(moment_op, det))
    s2 = mean(S_squared, det)
    assert abs(levels[0] - exact_formula(1, u)) < 1e-10
    assert levels[1] - levels[0] > 0.1 and abs(levels[1]) < 1e-10
    assert abs(mean(S_squared, ground)) < 1e-10
    assert abs(mean(moment_op, ground)) < 1e-10
    assert abs(e_uhf - uhf_formula(1, u)) < 1e-7
    # the energy is quartic in m at threshold, so m is less sharp there
    assert abs(m - moment_formula(1, u)) < (3e-2 if u == 2 else 1e-4)
    assert abs(s2 - m*m) < (2e-3 if u == 2 else 1e-4)
    if u > 2:
        e_proj = singlet_projection(H, det)
        assert abs(e_proj - projected_formula(1, u)) < 1e-4
    table.append((u, e_uhf, levels[0], e_uhf - levels[0],
                  moment_formula(1, u)))


# ---------- stability of the symmetric determinant ----------
def hessian(u, h=1e-3):
    H = hamiltonian(1.0, u)

    def energy(dx, dy):
        return mean(H, determinant([np.pi/4 + dx/2, 0, np.pi/4 + dy/2, 0]))
    e0 = energy(0, 0)
    xx = (energy(h, 0) + energy(-h, 0) - 2*e0)/h**2
    yy = (energy(0, h) + energy(0, -h) - 2*e0)/h**2
    xy = (energy(h, h) + energy(-h, -h)
          - energy(h, -h) - energy(-h, h))/(4*h*h)
    return np.linalg.eigh(np.array([[xx, xy], [xy, yy]]))


for u in (1.0, 3.0):
    curvature, modes = hessian(u)
    assert np.allclose(curvature, [1 - u/2, 1 + u/2], atol=1e-5)
    assert modes[0, 0]*modes[1, 0] < 0
threshold = brentq(lambda u: hessian(u)[0][0], 1.0, 4.0)
assert abs(threshold - 2) < 1e-5


def uhf_number(u):
    return uhf_search(hamiltonian(1.0, u))[0]


def second_derivative(u, h=0.05):
    return (uhf_number(u + h) + uhf_number(u - h) - 2*uhf_number(u))/h**2


curv_below, curv_above = second_derivative(1.95), second_derivative(2.05)
assert abs(curv_below) < 1e-3
assert abs(curv_above + 4/2.05**3) < 1e-3
gain = -2 + 2.5/2 - uhf_number(2.5)
assert abs(gain - 0.5**2/(2*2.5)) < 1e-7


# ---------- largest error and strong-coupling limit ----------
def error_number(u):
    return uhf_number(u) - sector(hamiltonian(1.0, u), 2)[0][0]


peak = minimize_scalar(lambda u: -error_number(u), bounds=(1.0, 7.0),
                       method="bounded", options={"xatol": 1e-5})
assert abs(peak.x - np.sqrt(7 + np.sqrt(17))) < 2e-3
ratio_large = uhf_number(100.0)/sector(hamiltonian(1.0, 100.0), 2)[0][0]
assert abs(ratio_large - 0.5) < 1e-3


# ---------- self-consistent field for any chain ----------
def scf(h, U, up, down):
    occupied = len(h)//2
    up, down = np.array(up, float), np.array(down, float)
    for _ in range(3000):
        e_up, v_up = np.linalg.eigh(h + np.diag(U*down))
        e_dn, v_dn = np.linalg.eigh(h + np.diag(U*up))
        o_up, o_dn = v_up[:, :occupied], v_dn[:, :occupied]
        new_up, new_dn = (o_up**2).sum(1), (o_dn**2).sum(1)
        change = max(abs(new_up - up).max(), abs(new_dn - down).max())
        up, down = (up + new_up)/2, (down + new_dn)/2
        if change < 1e-11:
            break
    assert change < 1e-10
    energy = (np.trace(o_up.T @ h @ o_up) + np.trace(o_dn.T @ h @ o_dn)
              + U*new_up @ new_dn)
    return energy, e_up[occupied] - e_up[occupied - 1], new_up - new_dn


def chain_hopping(bonds):
    return -np.diag(bonds, 1) - np.diag(bonds, -1)


for u in (1.0, 3.0, 6.0):
    e_scf, gap_scf, spin = scf(chain_hopping([1.0]), u, [.9, .1], [.1, .9])
    assert abs(e_scf - uhf_formula(1, u)) < 1e-8
    assert abs(gap_scf - max(2.0, u)) < 1e-8
    assert abs(abs(spin[0]) - moment_formula(1, u)) < 1e-8


def chain_exact(bonds, U):
    """Half-filled open chain of four sites, two electrons of each spin."""
    states = list(combinations(range(4), 2))
    T = np.zeros((6, 6))
    for i, s in enumerate(states):
        for j, r in enumerate(states):
            moved = sorted(set(s) ^ set(r))
            if len(moved) == 2 and moved[1] - moved[0] == 1:
                T[i, j] = -bonds[moved[0]]
    double = [len(set(s) & set(r)) for s in states for r in states]
    H = np.kron(T, np.eye(6)) + np.kron(np.eye(6), T) + U*np.diag(double)
    return np.linalg.eigvalsh(H)[0]


# ---------- two d orbitals per site, two electrons ----------
def two_orbital(t, t_second, split, U, hund):
    h = np.zeros((4, 4))
    h[0, 1] = h[1, 0] = -t
    h[2, 3] = h[3, 2] = -t_second
    h[2, 2] = h[3, 3] = split
    W = np.zeros((4, 4, 4, 4))
    for a in (0, 1):
        b = a + 2
        W[a, a, a, a] = W[b, b, b, b] = U
        W[a, b, a, b] = W[b, a, b, a] = U - 2*hund
        W[a, b, b, a] = W[b, a, a, b] = hund
        W[a, a, b, b] = W[b, b, a, a] = hund
    H = np.kron(h, np.eye(4)) + np.kron(np.eye(4), h) + W.reshape(16, 16)
    swap = np.eye(16).reshape(4, 4, 4, 4).transpose(1, 0, 2, 3)
    swap = swap.reshape(16, 16)
    penalty = 1e3
    singlet = np.linalg.eigvalsh(H + penalty*(np.eye(16) - swap)/2)[0]
    triplet = np.linalg.eigvalsh(H + penalty*(np.eye(16) + swap)/2)[0]
    return singlet, triplet


# ---------- example: rough values for a V-V pair in dimerized VO2 ----------
t, U = 0.7, 4.0                     # eV
V_inter, t_between = 1.0, 0.2       # eV
t_second, split, hund = 0.2, 0.3, 0.7   # eV
temperature = 340.0                 # K
field, spacing = 0.1, 0.26          # MV/cm, nm
kT = k_B*temperature/q_e

H = hamiltonian(t, U)
levels, ground = sector(H, 2)
e_exact = levels[0]
e_uhf, det = uhf_search(H)
m, s2 = abs(mean(moment_op, det)), mean(S_squared, det)
e_proj = singlet_projection(H, det)
e_rhf = mean(H, determinant([np.pi/4, 0, np.pi/4, 0]))
assert abs(e_rhf - (-2*t + U/2)) < 1e-10
assert abs(e_uhf - uhf_formula(t, U)) < 1e-7
assert abs(e_exact - exact_formula(t, U)) < 1e-10
assert abs(e_proj - projected_formula(t, U)) < 1e-5
gap_exact = sector(H, 1)[0][0] + sector(H, 3)[0][0] - 2*e_exact
assert abs(gap_exact - (np.sqrt(U*U + 16*t*t) - 2*t)) < 1e-10
gap_uhf = scf(chain_hopping([t]), U, [.9, .1], [.1, .9])[1]
error = e_uhf - e_exact

# intersite repulsion acts as U -> U - V plus a constant
HV = hamiltonian(t, U, V_inter)
exact_V, uhf_V = sector(HV, 2)[0][0], uhf_search(HV)[0]
assert abs(exact_V - V_inter - exact_formula(t, U - V_inter)) < 1e-10
assert abs(uhf_V - V_inter - uhf_formula(t, U - V_inter)) < 1e-7

# coupling between neighbouring dimers
assert abs(chain_exact([t, 0, t], U) - 2*e_exact) < 1e-10
shift_exact = chain_exact([t, t_between, t], U)/2 - e_exact
e_chain = scf(chain_hopping([t, t_between, t]), U,
              [.9, .1, .9, .1], [.1, .9, .1, .9])[0]
shift_uhf = e_chain/2 - e_uhf

# second orbital
assert abs(two_orbital(t, t_second, 50, U, 0)[0] - e_exact) < 1e-9
singlet2, triplet2 = two_orbital(t, t_second, split, U, hund)
U_par = U - 3*hund
mixed = split + (U_par - np.sqrt(U_par**2 + 4*(t + t_second)**2))/2
assert abs(triplet2 - min(0, mixed)) < 1e-9


def triplet_population(gap):
    weight = 3*np.exp(-gap/kT)
    return weight/(1 + weight)


bias = field*1e8*spacing*1e-9       # eV for one electron charge
field_shift = sector(hamiltonian(t, U, 0, bias), 2)[0][0] - e_exact

print("Energies in units of t:")
print("U/t   E_UHF     E_exact   error    moment")
for row in table:
    print("%.1f  %8.5f  %8.5f  %7.5f  %6.4f" % row)
print(f"instability threshold U/t = {threshold:.5f}")
print(f"E_UHF'' at U/t=1.95: {abs(curv_below):.4f} /t")
print(f"E_UHF'' at U/t=2.05: {curv_above:.4f} /t")
print(f"largest error at U/t = {peak.x:.3f}")
print(f"largest error = {-peak.fun:.5f} t")
print(f"E_UHF/E_exact at U/t=100: {ratio_large:.4f}")
print("Example, rough VO2-like pair:")
print(f"t = {t:.2f} eV, U = {U:.2f} eV, U/t = {U/t:.3f}")
print(f"threshold 2t = {2*t:.2f} eV")
print(f"restricted HF energy = {e_rhf:.4f} eV")
print(f"UHF energy = {e_uhf:.4f} eV")
print(f"projected UHF energy = {e_proj:.4f} eV")
print(f"exact singlet energy = {e_exact:.4f} eV")
print(f"exact singlet-triplet gap = {levels[1]-e_exact:.4f} eV")
print(f"UHF error = {error:.4f} eV")
print(f"UHF error / k_B = {error*q_e/k_B:.0f} K")
print(f"projected UHF error = {e_proj-e_exact:.4f} eV")
print(f"UHF moment m = {m:.4f}")
print(f"UHF <S^2> = {s2:.4f}, triplet weight = {s2/2:.4f}")
print(f"UHF orbital gap = {gap_uhf:.4f} eV")
print(f"exact fundamental gap = {gap_exact:.4f} eV")
print("Neglected effects, rough parameters:")
print(f"intersite V = {V_inter:.2f} eV, U-V = {U-V_inter:.2f} eV")
print(f"with V: exact E-V = {exact_V-V_inter:.4f} eV")
print(f"with V: UHF E-V = {uhf_V-V_inter:.4f} eV")
print(f"with V: UHF error = {uhf_V-exact_V:.4f} eV")
print(f"interdimer hopping = {t_between:.2f} eV")
print(f"exact shift per dimer = {shift_exact:.4f} eV")
print(f"UHF shift per dimer = {shift_uhf:.4f} eV")
print(f"second orbital: hopping {t_second:.2f} eV")
print(f"second orbital: raised by {split:.2f} eV, Hund {hund:.2f} eV")
print(f"two-orbital singlet = {singlet2:.4f} eV")
print(f"two-orbital triplet = {triplet2:.4f} eV")
print(f"two-orbital gap = {triplet2-singlet2:.4f} eV")
print(f"temperature = {temperature:.0f} K, kT = {kT:.4f} eV")
print(f"triplet population = {triplet_population(-e_exact):.1e}")
pop2 = triplet_population(triplet2 - singlet2)
print(f"lowest-triplet population, two orbitals = {pop2:.1e}")
print(f"field = {field:.2f} MV/cm, V-V spacing = {spacing:.2f} nm")
print(f"site bias from field = {bias:.4f} eV")
print(f"energy shift from field = {field_shift:.1e} eV")
print("checks complete")
```

It prints:

```
Energies in units of t:
U/t   E_UHF     E_exact   error    moment
0.5  -1.75000  -1.76556  0.01556  0.0000
1.0  -1.50000  -1.56155  0.06155  0.0000
2.0  -1.00000  -1.23607  0.23607  0.0000
3.0  -0.66667  -1.00000  0.33333  0.7454
4.0  -0.50000  -0.82843  0.32843  0.8660
8.0  -0.25000  -0.47214  0.22214  0.9682
instability threshold U/t = 2.00000
E_UHF'' at U/t=1.95: 0.0000 /t
E_UHF'' at U/t=2.05: -0.4646 /t
largest error at U/t = 3.335
largest error = 0.33675 t
E_UHF/E_exact at U/t=100: 0.5002
Example, rough VO2-like pair:
t = 0.70 eV, U = 4.00 eV, U/t = 5.714
threshold 2t = 1.40 eV
restricted HF energy = 0.6000 eV
UHF energy = -0.2450 eV
projected UHF energy = -0.4365 eV
exact singlet energy = -0.4413 eV
exact singlet-triplet gap = 0.4413 eV
UHF error = 0.1963 eV
UHF error / k_B = 2278 K
projected UHF error = 0.0048 eV
UHF moment m = 0.9367
UHF <S^2> = 0.8775, triplet weight = 0.4387
UHF orbital gap = 4.0000 eV
exact fundamental gap = 3.4826 eV
Neglected effects, rough parameters:
intersite V = 1.00 eV, U-V = 3.00 eV
with V: exact E-V = -0.5518 eV
with V: UHF E-V = -0.3267 eV
with V: UHF error = 0.2252 eV
interdimer hopping = 0.20 eV
exact shift per dimer = -0.0052 eV
UHF shift per dimer = -0.0094 eV
second orbital: hopping 0.20 eV
second orbital: raised by 0.30 eV, Hund 0.70 eV
two-orbital singlet = -0.4505 eV
two-orbital triplet = -0.0586 eV
two-orbital gap = 0.3919 eV
temperature = 340 K, kT = 0.0293 eV
triplet population = 8.6e-07
lowest-triplet population, two orbitals = 4.7e-06
field = 0.10 MV/cm, V-V spacing = 0.26 nm
site bias from field = 0.0026 eV
energy shift from field = -1.4e-07 eV
checks complete
```
